# Drift velocity of gallium nitride electrons in the optical-phonon streaming limit

## Question

At room temperature, electrons driven by a strong field in a gallium nitride channel lose energy mainly by emitting polar optical phonons of energy $W=\hbar\omega=92$ meV. Take one parabolic, isotropic valley, $E=p^2/(2m)$, with $m=0.2\,m_0$, where $m_0$ is the free-electron mass. A uniform electric field of magnitude $\mathcal E$ exerts a constant force $F=e\mathcal E$ on each electron. The positive $z$ axis points along this force, so opposite to the field, and drift velocities are counted positive along it.

The ideal streaming model has three rules. Below the energy $W$ nothing scatters the electron. At $E=W$ it emits one phonon at once. The final state is always free, and there are no phonons to absorb.

For numbers, use a channel of length 1.0 µm with 3.0 V across it.

**(a)** Find the threshold momentum and velocity, and show that the motion forgets its starting state, apart from the timing of its cycle.

**(b)** Find the time-averaged drift velocity and the mean energy. Evaluate the velocity, the flight time and the flight length.

**(c)** Derive the drift velocity again from power and momentum balance, without assuming that emission is instant.

**(d)** Which part of the result survives in a nonparabolic band $E(1+aE)=p^2/(2m)$? Use $a=0.188$ eV$^{-1}$, a two-band estimate $(1-m/m_0)^2/E_g$ with a rough gap $E_g=3.4$ eV.

**(e)** Derive the polar emission and absorption rates from the golden rule, and find how a finite emission time changes the drift velocity at low field.

**(f)** Assess the ideal value for a real channel at 300 K.

## Model answers

### (a) Threshold and loss of memory

Setting $p_{th}^2/(2m)=W$ gives

$$p_{th}=\sqrt{2mW},\qquad v_{th}=\frac{p_{th}}{m}=\sqrt{\frac{2W}{m}}.$$

With $W=0.092$ eV and $m=0.2\,m_0$, these are $p_{th}=7.33\times10^{-26}$ kg m/s and $v_{th}=4.02\times10^5$ m/s.

An electron that starts inside the sphere $|\mathbf p|=p_{th}$ moves through momentum space on a line parallel to $z$, since $\dot{\mathbf p}=F\hat{\mathbf z}$. No chord of the sphere is longer than $2p_{th}$, so the electron reaches the surface within a time $2p_{th}/F$. There it emits a phonon, and its kinetic energy becomes $W-W=0$. Zero kinetic energy means that all three components of momentum vanish, including any transverse momentum it had at the start. The phonon has carried them away.

An electron that starts above threshold emits at once, repeatedly if necessary, until its energy is below $W$. The previous argument then applies. After the first emission at threshold, every electron therefore repeats the same cycle from rest. Only the timing of the cycle still depends on the starting state.

### (b) The cycle and its averages

Let $t=0$ be the start of a flight. Then $p=Ft$, and the flight ends when $Ft_f=p_{th}$:

$$t_f=\frac{p_{th}}{F}.$$

The distance covered is

$$L=\int_0^{t_f}\frac{Ft}{m}\,dt=\frac{Ft_f^2}{2m}=\frac{p_{th}^2}{2mF}=\frac{W}{F},$$

as it must be, because the work $FL$ supplies the energy $W$. The drift velocity is the distance per cycle divided by its duration:

$$v_d=\frac{L}{t_f}=\frac{W}{F}\,\frac{F}{p_{th}}=\frac{W}{p_{th}}=\frac{p_{th}}{2m}=\frac{v_{th}}{2}.$$

The field cancels. A stronger force shortens the flight, but the electron still sweeps the same range of momentum at a uniform rate. The mean energy follows in the same way:

$$\langle E\rangle=\frac1{t_f}\int_0^{t_f}\frac{F^2t^2}{2m}\,dt=\frac{F^2t_f^2}{6m}=\frac W3.$$

For the channel, $\mathcal E=3.0\ \mathrm V/1.0\ \text{µm}=30$ kV/cm, and

$$v_d=\tfrac12(4.02\times10^5\ \mathrm{m/s})=2.01\times10^5\ \mathrm{m/s}=2.01\times10^7\ \mathrm{cm/s},$$

$$L=\frac{0.092\ \mathrm V}{3.0\times10^6\ \mathrm{V/m}}=30.7\ \mathrm{nm},\qquad t_f=\frac{L}{v_d}\approx 0.153\ \mathrm{ps}.$$

These are time averages. Electrons released together from rest oscillate in step, and their common velocity runs between 0 and $v_{th}$. An ensemble has the steady mean $v_{th}/2$ if its members are spread evenly over the cycle.

The channel holds about 33 flights, so the incomplete last one matters little. Suppose an electron enters at rest and crosses $n$ whole flight lengths and a fraction $f$ of another. Distance from rest grows as the square of time, so the last part takes $\sqrt f\,t_f$. The transit average is $v_d(n+f)/(n+\sqrt f)$. Since $\sqrt f-f\le 1/4$, with $n=32$ it lies less than 1% below $v_d$. A channel shorter than $L$ would see no threshold emission at all, and the result would not apply.

### (c) Balance of power and momentum

Now let emission happen at any energy above threshold, but keep it as the sole scattering process. Let $R$ be the number of phonons emitted per electron and unit time, and $\langle\Delta p\rangle$ the mean $z$ momentum lost in one emission. In a steady state the mean energy and momentum do not change, so

$$Fv_d=RW,\qquad F=R\langle\Delta p\rangle.$$

Dividing the first equation by the second removes both $F$ and $R$:

$$v_d=\frac{W}{\langle\Delta p\rangle}.$$

In the ideal limit each emission takes the momentum from $p_{th}$ to zero. Then $\langle\Delta p\rangle=p_{th}$, and the result of part (b) returns. The drift exceeds $v_{th}/2$ if an emission removes less than $p_{th}$ on average.

The argument extends to other scattering. Let $R$ be the net rate, emissions minus absorptions, and let $P$ be the total $z$ momentum lost to all processes per net emitted phonon. The same two equations then give $v_d=W/P$. Elastic collisions can remove forward momentum without adding a phonon. Where this raises $P$, as it does in the simulation of part (f), the drift falls.

### (d) A nonparabolic band

Keep the ideal rules. In any isotropic band with its minimum at $p=0$, the velocity is $dE/dp$ and momentum is still swept uniformly, so

$$v_d=\frac1{p_{th}}\int_0^{p_{th}}\frac{dE}{dp}\,dp=\frac{W}{p_{th}}.$$

This form survives. For the given band, $p_{th}=\sqrt{2mW(1+aW)}$, and hence

$$v_d=\sqrt{\frac{W}{2m}}\,\frac1{\sqrt{1+aW}}.$$

The factor one half does not survive. Differentiating $E+aE^2=p^2/(2m)$ gives $(1+2aE)\,dE/dp=p/m$, so the group velocity at threshold is $v_g=p_{th}/[m(1+2aW)]$. Therefore

$$\frac{v_d}{v_g}=\frac{mW(1+2aW)}{p_{th}^2}=\frac{1+2aW}{2(1+aW)}.$$

Here $aW=0.188\times0.092=0.017$. The ratio is 0.509, and the drift velocity is $1.99\times10^7$ cm/s, about 1% below the parabolic value. The mass matters more: since $v_d\propto m^{-1/2}$, a mass 10% larger gives $1.92\times10^7$ cm/s in the parabolic model.

### (e) Polar phonons and a finite emission time

**Rates.** For a volume $V$, the squared matrix element for emission of a phonon of wavevector $\mathbf q$ is

$$|M_q|^2=\frac{e^2\hbar\omega\kappa}{2\varepsilon_0Vq^2}(N+1),\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},$$

where $N$ is the phonon occupation, and $\varepsilon_\infty$ and $\varepsilon_s$ are the high-frequency and static dielectric constants. Let $\mu$ be the cosine of the angle between $\mathbf q$ and the electron wavevector $\mathbf k$, and let $v=\hbar k/m$. The energy change of electron plus phonon is

$$\frac{\hbar^2q^2}{2m}-\hbar vq\mu+\hbar\omega .$$

The golden rule reads

$$\Gamma_{em}=\frac{2\pi}{\hbar}\,\frac{V}{4\pi^2}\int q^2dq\int d\mu\,|M_q|^2\,\delta\!\left(\frac{\hbar^2q^2}{2m}-\hbar vq\mu+\hbar\omega\right).$$

The integral over $\mu$ gives $1/(\hbar vq)$ for each $q$ that can conserve energy. The factors $q^2$ and $1/q^2$ cancel, which leaves

$$\Gamma_{em}=\frac{e^2\omega\kappa(N+1)}{4\pi\varepsilon_0\hbar v}\int_{k-k'}^{k+k'}\frac{dq}{q},\qquad k'=\sqrt{k^2-k_{th}^2},$$

with $k_{th}=p_{th}/\hbar$. The limits are the smallest and largest $|\mathbf k-\mathbf k'|$. Write $y=k/k_{th}$. Because $(k+k')(k-k')=k_{th}^2$,

$$\ln\frac{k+k'}{k-k'}=\ln\frac{(k+k')^2}{k_{th}^2}=2\ln\!\left(y+\sqrt{y^2-1}\right)=2\,\mathrm{arccosh}\,y.$$

With $v=yv_{th}$ this becomes

$$\Gamma_{em}=2\alpha\omega(N+1)\frac{\mathrm{arccosh}\,y}{y},\qquad \alpha=\frac{e^2\kappa}{4\pi\varepsilon_0\hbar v_{th}}.$$

For absorption, $N$ replaces $N+1$ and $k'=\sqrt{k^2+k_{th}^2}$. The limits are $k'\mp k$, with product $k_{th}^2$, and the logarithm is $2\,\mathrm{arcsinh}\,y$. Thus

$$\Gamma_{abs}=2\alpha\omega N\,\frac{\mathrm{arcsinh}\,y}{y}.$$

The rough values $\varepsilon_\infty=5.35$ and $\varepsilon_s=8.9$ give $\alpha=0.405$ and $2\alpha\omega=1.13\times10^{14}$ s$^{-1}$.

**Overshoot.** The emission rate vanishes at threshold, so the electron passes it. Put $N=0$ and $y=1+\delta$ with small $\delta$. Then $\mathrm{arccosh}\,y\approx\sqrt{2\delta}$. Motion is nearly along $z$, so $\delta$ grows at the rate $1/t_f$. The probability of reaching $\delta$ without emission is

$$S(\delta)=\exp\!\left(-g\int_0^\delta\sqrt{2x}\,dx\right)=e^{-c\,\delta^{3/2}},\qquad g=2\alpha\omega t_f,\quad c=\frac{2\sqrt2}{3}\,g.$$

The mean overshoot is the integral of $S$. With the gamma function $\Gamma(5/3)=0.903$,

$$\bar\delta=\int_0^\infty e^{-c\,\delta^{3/2}}d\delta=\Gamma(5/3)\,c^{-2/3}\propto F^{2/3}.$$

**Momentum loss.** In units of $p_{th}$, the momentum left after emission is $y'=\sqrt{y^2-1}\approx\sqrt{2\delta}$. The coupling favours small $q$: the weight of a deflection with cosine $C$ is

$$\frac1{y^2+y'^2-2yy'C}\propto 1+2y'C$$

to first order in $y'$. Hence $\langle C\rangle=\tfrac23y'$, and the mean forward momentum kept is $\tfrac23y'^2=\tfrac43\bar\delta$. At this order $\langle C^2\rangle=\tfrac13$, so the mean squared transverse momentum is also $\tfrac23y'^2=\tfrac43\bar\delta$. It persists through the next flight. At the next emission the $z$ momentum is therefore $1+\bar\delta-\tfrac12\cdot\tfrac43\bar\delta=1+\tfrac13\bar\delta$ on average. The loss is the difference:

$$\frac{\langle\Delta p\rangle}{p_{th}}\approx1+\tfrac13\bar\delta-\tfrac43\bar\delta=1-\bar\delta,\qquad v_d\approx\frac{v_{th}}2\,(1+\bar\delta).$$

The last step uses part (c). Slow emission raises the drift, because electrons keep part of their forward momentum.

At 30 kV/cm, $g=1.13\times10^{14}\times0.153\times10^{-12}\approx17$, so $c\approx16$ and $\bar\delta\approx0.14$. At lower fields $\bar\delta$ scales as $F^{2/3}$. The table compares this estimate with a Monte Carlo simulation that uses the full rates and deflection weights at $N=0$.

| Field (kV/cm) | $1-\bar\delta$ | simulated $\langle\Delta p\rangle/p_{th}$ | simulated $v_d/v_{th}$ |
|---|---|---|---|
| 1 | 0.985 | 0.985 | 0.508 |
| 5 | 0.96 | 0.961 | 0.520 |
| 30 | 0.86 | 0.884 | 0.566 |

The simulated entries carry a statistical uncertainty of about 0.001; longer sampling at 1 kV/cm gives 0.986 and 0.507. The ideal value is approached as the field falls. At 30 kV/cm the simulated drift is $2.28\times10^7$ cm/s, 13% above the ideal value, and the first-order estimate begins to fail.

The field also has an upper limit. An electron moving along the force loses energy to emission at the mean rate $W\Gamma_{em}/v$ per unit length. Over all energies, at $N=0$, this has a maximum of 116 keV/cm. Above 116 kV/cm the field supplies more than that at every energy to an electron moving along the force. This sets the scale for runaway to high energy, but it is not a sharp limit. Emission also deflects the electron, which delays escape above this field, and emission is random, so escape occurs below it too. In this single parabolic valley the median time to pass $36W$ is about 30 ps at 90 kV/cm, 3 ps at 116 kV/cm and 1 ps at 140 kV/cm. In real GaN, nonparabolicity and transfer to upper valleys change what happens to such electrons.

### (f) The real channel

**Separation of times.** The ideal limit needs a flight that is long compared with emission and short compared with all other scattering. The shortest mean emission time, at the maximum of $\Gamma_{em}$ with $N=0$, is 13 fs. At 300 K the thermal occupation is $N=1/(e^{W/k_BT}-1)=0.029$. Since $\mathrm{arcsinh}\,y\le y$, the absorption rate is at most $2\alpha\omega N=3.3\times10^{12}$ s$^{-1}$, or one event per 0.30 ps. The flight of 0.153 ps is just half of that. Lowering the field makes the overshoot a smaller fraction of the flight but gives absorption more time, so at 300 K both conditions cannot be met well together.

**Size of the effects.** The simulation was repeated at a fixed 30 kV/cm, with one process added at a time. The last column is the momentum lost per net emitted phonon, $P/p_{th}=v_{th}/(2v_d)$, from part (c).

| Processes | $v_d$ ($10^7$ cm/s) | $P/p_{th}$ |
|---|---|---|
| emission, $N=0$ | 2.28 | 0.88 |
| thermal phonons, 300 K | 1.91 | 1.05 |
| and elastic scattering | 1.62 | 1.24 |
| and hot phonons | 0.96 | 2.1 |

An absorption followed by an emission yields no net phonon, yet the pair can remove forward momentum. The rise of $P$ in the second row shows that it does so on average here. The 300 K value lies near the ideal $2.01\times10^7$ cm/s because overshoot and absorption act in opposite directions, not because either is negligible.

The elastic scattering is isotropic, with a time $\tau=m\mu/e=0.34$ ps taken from a rough non-polar mobility $\mu=3000$ cm²/Vs.

The hot-phonon row is a crude estimate. Take $n=10^{17}$ electrons per cm³, each emitting one phonon per $t_f$, and a rough phonon lifetime of 1 ps. The stored density is $10^{17}\times1/0.153=6.5\times10^{17}$ cm$^{-3}$. Spread evenly over the modes inside a sphere of radius $k_{th}$, of which there are $k_{th}^3/(6\pi^2)=5.7\times10^{18}$ cm$^{-3}$, it adds about 0.12 to $N$. The estimate is not self-consistent. By power balance the net emission per $t_f$ is $2v_d/v_{th}$, which is 0.48 in the last row rather than the assumed 1, and this overstates the filling. Tying the filling to the drift raises the last row to about $1.2\times10^7$ cm/s. The even spread is also unrealistic. The limits of the $q$ integral in part (e) have product $k_{th}^2$, so half of the emitted phonons have $q>k_{th}$ and lie outside the sphere. The stored excess, however, follows emission minus absorption in each mode, and in the last row this net generation is concentrated. It occupies effectively about 0.6 of the modes in the sphere and peaks along $+z$ near $q\approx0.7k_{th}$, at roughly four times the even-spread value. The excess phonons also carry forward momentum, which reabsorption would return to the electrons and which an isotropic $N$ ignores. These two effects act in opposite directions, so the row indicates only that hot phonons can matter, not how much.

**Free final states.** At $10^{17}$ cm$^{-3}$ the zero-temperature Fermi energy is 3.9 meV. This is far below $k_BT=26$ meV at 300 K, so the equilibrium gas is not degenerate and its states near $p=0$ are mostly empty. A transistor channel formed at a heterojunction is different. For a rough sheet density $n_s=10^{13}$ cm$^{-2}$ in one subband, $E_F=\pi\hbar^2n_s/m=120$ meV. This exceeds $W$. In the cold gas the states near $p=0$, to which the ideal electron must return, are already full. The single-electron cycle then fails as a starting picture.

**Comparison with devices.** The phonon energy and mass are typical of GaN, and the doping and length suit a lightly doped channel of modest size. A heterojunction transistor instead uses the dense sheet just described. Its field is also far from uniform and peaks near the drain edge of the gate. Velocities inferred from GaN devices are roughly of order $10^7$ cm/s, the same order as the ideal result. This does not confirm the model. The assumption that nothing scatters an electron below threshold is broken in real channels. In the simulation, thermal phonons and elastic scattering together take the drift from 2.28 to $1.62\times10^7$ cm/s, mostly through events below threshold, before hot phonons lower it further. Breakdown is not a concern at the average field, which is 1% of a rough breakdown field of 3 MV/cm.

The simulation has its own limits. Its largest emission rate corresponds to an energy width $\hbar\Gamma_{em}\approx49$ meV, about half of $W$, so a sharp threshold and golden-rule rates are themselves approximate. It also omits screening and electron–electron collisions. Its velocities show the direction and rough size of each correction, and do not predict a measured value.
